# Stress relaxation of a Maxwell–Eyring film on a rigid substrate

## 1. Premises and conventions

- The film is thin and lies in the $xy$ plane. Its top surface is free of traction. The region considered is far from any mask edge, so the stress there is uniform.
- The in-plane stress is equal-biaxial: $\sigma_{xx}=\sigma_{yy}=\sigma$, and all other components vanish. Tension is positive. Take $\sigma>0$ first.
- The film is isotropic. Strains are small, and the total strain is the sum of an elastic and a viscous part (Maxwell model). There is no growth, densification or other inelastic strain.
- The substrate is rigid and the temperature $T$ is constant. The total in-plane strain is therefore fixed for $t\ge 0$.
- $E$ is Young's modulus, $\nu$ Poisson's ratio and $k$ Boltzmann's constant. The viscosity $\eta$ is defined by (deviatoric stress) $=2\eta\,\times$ (viscous strain rate). Viscous flow conserves volume.
- $\eta$ depends on stress through the maximum shear stress $\tau$, according to the Eyring law of Section 3.

Goal: find $\sigma(t)$ from the initial value $\sigma_0$.

## 2. Balance of strain rates

**Elastic part.** Hooke's law with $\sigma_{zz}=0$ gives

$$\varepsilon^{e}_{xx}=\frac{\sigma_{xx}-\nu(\sigma_{yy}+\sigma_{zz})}{E}=\frac{(1-\nu)\,\sigma}{E}.$$

**Viscous part.** The mean stress is $2\sigma/3$. The deviatoric stresses are

$$\sigma'_{xx}=\sigma'_{yy}=\sigma-\tfrac23\sigma=\tfrac13\sigma,\qquad \sigma'_{zz}=-\tfrac23\sigma .$$

Dividing by $2\eta$,

$$\dot\varepsilon^{v}_{xx}=\frac{\sigma}{6\eta},\qquad \dot\varepsilon^{v}_{zz}=-\frac{\sigma}{3\eta}.$$

The three viscous rates sum to zero, as volume conservation requires.

**Constraint.** Fixed in-plane strain means $\dot\varepsilon^{e}_{xx}+\dot\varepsilon^{v}_{xx}=0$, hence

$$\frac{1-\nu}{E}\,\frac{d\sigma}{dt}=-\frac{\sigma}{6\eta}. \tag{1}$$

**Check by energy.** The elastic energy density is

$$U=\tfrac12(\sigma_{xx}\varepsilon^e_{xx}+\sigma_{yy}\varepsilon^e_{yy})=\frac{(1-\nu)\sigma^2}{E}.$$

The dissipated power density is $2\sigma\dot\varepsilon^v_{xx}=\sigma^2/3\eta$. No external work is done, because the in-plane strains are fixed and $\sigma_{zz}=0$. So $dU/dt=-\sigma^2/3\eta$. Dividing by $2\sigma$ returns (1), including the factor 6.

## 3. Eyring viscosity

The principal stresses are $\sigma,\sigma,0$. The maximum shear stress is half the largest difference:

$$\tau=\frac{\sigma-0}{2}=\frac{\sigma}{2}.$$

It acts on planes inclined at 45° to the film normal. The engineering shear rate on such a plane is

$$\dot\gamma=\dot\varepsilon^{v}_{xx}-\dot\varepsilon^{v}_{zz}=\frac{\sigma}{6\eta}+\frac{\sigma}{3\eta}=\frac{\sigma}{2\eta}=\frac{\tau}{\eta}.$$

Thus $\eta=\tau/\dot\gamma$ on this plane, as in simple shear.

Eyring's premise: flow occurs by thermally activated jumps. The shear stress lowers the barrier for forward jumps by $\tau V_c/2$ and raises that for backward jumps by the same amount. $V_c$ is the activation volume in this convention. The net shear rate is proportional to the difference of the two Boltzmann factors:

$$\dot\gamma=\frac{A}{2}\left(e^{s}-e^{-s}\right)=A\sinh s,\qquad s=\frac{\tau V_c}{2kT},$$

where $A$ depends on $T$ but not on stress. With $\tau=2kTs/V_c$,

$$\eta=\frac{\tau}{\dot\gamma}=\frac{2kT}{AV_c}\,\frac{s}{\sinh s}.$$

Since $s/\sinh s\to1$ as $s\to0$, the prefactor is the low-stress viscosity $\eta_0$:

$$\eta=\eta_0\,\frac{s}{\sinh s}. \tag{2}$$

For the biaxial film,

$$s=\frac{\sigma V_c}{4kT},\qquad \sigma=\sigma_c\,s,\qquad \sigma_c=\frac{4kT}{V_c}. \tag{3}$$

## 4. Equation of motion and its solution

Insert (2) and (3) into (1). The constant $\sigma_c$ cancels:

$$\frac{ds}{dt}=-\frac{E}{6(1-\nu)}\,\frac{s}{\eta}=-\frac{E}{6(1-\nu)\eta_0}\,\sinh s .$$

Define

$$t_0=\frac{6\eta_0(1-\nu)}{E}. \tag{4}$$

Then

$$\frac{ds}{dt}=-\frac{\sinh s}{t_0}. \tag{5}$$

The variables separate. The antiderivative of $1/\sinh s$ follows from

$$\frac{d}{ds}\ln\tanh\frac s2=\frac{1}{2\sinh(s/2)\cosh(s/2)}=\frac1{\sinh s}.$$

Integrating (5) from $s_0=\sigma_0/\sigma_c$ at $t=0$ to $s$ at $t$,

$$\ln\frac{\tanh(s/2)}{\tanh(s_0/2)}=-\frac{t}{t_0},$$

$$\boxed{\;\tanh\frac s2=\tanh\frac{s_0}2\;e^{-t/t_0}\;} \tag{6}$$

The quantity that decays exponentially at every stress is $\tanh(s/2)$, not $s$.

**Compression.** Changing the sign of $\sigma$ changes the sign of both sides of (1), while $\eta$ depends on $|\sigma|$. The magnitude $|\sigma|$ therefore obeys the same result.

## 5. The initial stress as a shift in time

Define, for $x>0$,

$$\Lambda(x)=\ln\coth\frac x2 .$$

Then $\tanh(s_0/2)=e^{-\Lambda(s_0)}$, and (6) becomes $\tanh(s/2)=e^{-x}$ with

$$x=\frac t{t_0}+\Lambda(s_0).$$

Solving for $s$,

$$s=2\,\mathrm{artanh}\,e^{-x}=\ln\frac{1+e^{-x}}{1-e^{-x}}=\ln\coth\frac x2,$$

so that

$$s(t)=\Lambda\!\left(\frac{t}{t_0}+\Lambda(s_0)\right). \tag{7}$$

Films with equal $t_0$ and $\sigma_c$ run down one master curve $\Lambda(x)$. The initial stress sets the starting point $x=\Lambda(s_0)$.

At $t=0$, (7) reads $s_0=\Lambda(\Lambda(s_0))$: the function $\Lambda$ is its own inverse. The time needed to fall from $s_0$ to $s$ is therefore

$$t=t_0\,[\Lambda(s)-\Lambda(s_0)]. \tag{8}$$

From $\Lambda(s_0)=2\,\mathrm{artanh}\,e^{-s_0}$, the shift for large $s_0$ is

$$\Lambda(s_0)=2e^{-s_0}+\tfrac23e^{-3s_0}+\dots$$

It shrinks exponentially with the initial stress.

## 6. High stress: logarithmic decay

Compare $\Lambda(x)$ with $\ln(2/x)$. The two differ by $D(x)=\Lambda(x)-\ln(2/x)$, which tends to 0 as $x\to0$. Its derivative is

$$D'(x)=\frac1x-\frac1{\sinh x}.$$

This is positive because $\sinh x>x$. It is also below $x/6$. To see this, expand

$$\left(1-\frac{x^2}6\right)\sinh x=x+\sum_{k\ge2}\frac{1-2k(2k+1)/6}{(2k+1)!}\,x^{2k+1}<x,$$

where the cubic term cancels and each later coefficient is negative. Dividing by $x\sinh x$ gives $1/x-x/6<1/\sinh x$, which is the claim. Integrating from 0,

$$0<\Lambda(x)-\ln\frac2x<\frac{x^2}{12}. \tag{9}$$

For $x\ll1$, then,

$$s\simeq\ln\frac{2}{t/t_0+\Lambda(s_0)}. \tag{10}$$

If also $s_0\gg1$, replace $\Lambda(s_0)$ by $2e^{-s_0}$:

$$s\simeq s_0-\ln\!\left(1+\frac{t}{2t_0}\,e^{s_0}\right).$$

The stress stays near $\sigma_0$ until $t$ is comparable with $2t_0e^{-s_0}$. In the window $2t_0e^{-s_0}\ll t\ll t_0$ it follows

$$\sigma\simeq\frac{4kT}{V_c}\,\ln\frac{2t_0}{t}. \tag{11}$$

Here $\sigma_0$ has dropped out. Each tenfold increase of time lowers $\sigma$ by $\sigma_c\ln10$.

## 7. Loss of memory of the initial stress

Take two films with initial values $s_A>s_B$. Since $\Lambda$ decreases, $\Lambda(s_A)<\Lambda(s_B)$. With $\Lambda'(x)=-1/\sinh x$, their difference at time $t$ is

$$s^{(A)}-s^{(B)}=\int_{t/t_0+\Lambda(s_A)}^{t/t_0+\Lambda(s_B)}\frac{dx}{\sinh x}.$$

In the integral $\sinh x>x>t/t_0$, and the interval is shorter than $\Lambda(s_B)$. Hence

$$0<s^{(A)}-s^{(B)}<\frac{t_0}{t}\,\Lambda(s_B). \tag{12}$$

The difference is small once $t\gg t_0\Lambda(s_B)$, however large $s_A$ is. The two stresses then differ by little compared with $\sigma_c$. By (6), their ratio tends to $\tanh(s_A/2)/\tanh(s_B/2)$ as $t\to\infty$, which is close to 1 if $s_B\gg1$.

## 8. Low stress: Maxwell decay

For $s\ll1$, $\sinh s\simeq s$. Equation (5) becomes $ds/dt=-s/t_0$, the Maxwell law with constant viscosity $\eta_0$.

The crossover can be bounded. Let $s_0>1$, and let $t_1$ be the time at which $s=1$. By (8),

$$t_1=t_0[\Lambda(1)-\Lambda(s_0)]<t_0\,\Lambda(1),$$

with $\Lambda(1)=$ 0.772. This limit on $t_1$ holds for every initial stress above $\sigma_c$.

For $t>t_1$, restart (6) at $s=1$:

$$s=2\,\mathrm{artanh}\!\left[\tanh\tfrac12\;e^{-(t-t_1)/t_0}\right].$$

Since $\mathrm{artanh}\,y>y$ for $0<y<1$, this gives a lower bound. Since $\sinh s>s$ in (5), the decay is faster than that of the Maxwell law, which gives an upper bound:

$$2\tanh\tfrac12\;e^{-(t-t_1)/t_0}<s<e^{-(t-t_1)/t_0}. \tag{13}$$

The lower prefactor is 0.924, so below $s=1$ the stress keeps close to a simple exponential.

At late times (6) gives $s\to2\tanh(s_0/2)\,e^{-t/t_0}$. A film with constant viscosity $\eta_0$ would give $s_0e^{-t/t_0}$. The ratio of the two tends to

$$\frac{2\tanh(s_0/2)}{s_0}<1. \tag{14}$$

The early fast flow leaves a permanent reduction factor, while the final time constant remains $t_0$.

## 9. Numerical illustration: a nitride mask film

Consider a model LPCVD Si$_3$N$_4$ mask film held at 1000 °C, so $T=$ 1273.15 K. All material parameters here are assumed, and the results belong to this model film:

- $E=$ 300 GPa and $\nu=$ 0.25;
- $\eta_0=$ 4 × 10¹⁴ Pa s and $V_c=$ 0.4 nm³;
- initial tensile stress $\sigma_0=$ 1.2 GPa (film A) or 0.8 GPa (film B).

**Scales.** Equation (4) gives $t_0=$ 6000 s, and (3) gives $\sigma_c=$ 0.176 GPa. The reduced initial stresses are $s_A=$ 6.83 and $s_B=$ 4.55. The shifts are $\Lambda(s_A)=$ 0.00217 and $\Lambda(s_B)=$ 0.0211. By (2), film A starts with $\eta/\eta_0=$ 0.0148.

**Relaxation.** Equation (7) gives the second and third columns. The last column is $\sigma_0e^{-t/t_0}$ for film A with constant viscosity $\eta_0$.

| $t$ (s) | film A (GPa) | film B (GPa) | A, constant $\eta_0$ (GPa) |
|---:|---:|---:|---:|
| 0 | 1.2 | 0.8 | 1.2 |
| 60 | 0.897 | 0.732 | 1.19 |
| 600 | 0.523 | 0.493 | 1.09 |
| 6000 | 0.135 | 0.133 | 0.441 |
| 18000 | 0.0175 | 0.0172 | 0.0597 |

**Logarithmic stage.** At 600 s, (10) gives 0.523 GPa for film A, against 0.523 GPa from (7).

**Memory.** The films start 0.400 GPa apart. At 600 s they differ by 0.0298 GPa, below the bound 0.0371 GPa from (12).

**Maxwell stage.** Film A reaches $s=1$, that is $\sigma=\sigma_c$, at $t_1=$ 4620 s. Its stress then tends to 0.292 times the constant-viscosity value, by (14), and both decay with the time constant $t_0$.